**Barrier increase in a hard-wall Schottky wire**

With the metal Fermi level fixed relative to the bulk bands, the electron barrier rises by $E_1=j^2/(2mR^2)$ in atomic units, where $R$ is the wire radius, $m$ the relative effective mass and $j$ the first zero of $J_0$. For $R=3$ nm and $m=0.2$ the output gives 0.1224 eV. The program asserts that this value agrees with a radial-grid calculation and with a Cartesian variational calculation, neither of which uses Bessel functions. It also asserts that the slope of the thermal current gives the raised barrier, and that the subband sum follows its large-wire expansion. The finite-wall level and the image-charge coefficients are tested against grid solutions, and the tunnelling exponent and image lowering against their definitions. The output shows 0.096 eV for a smooth oxide wall of finite height, with approximate values for its height (2.0 eV) and mass (0.3), and an axis self-energy of 0.116 eV for a free-standing wire but −0.012 eV for a gated one. For a silicon wire along [100] the lowest valleys shift by 0.076 eV.

## Program and output

```python
"""Electron-barrier increase in a thin Schottky-contacted wire.
Result under test: with the metal Fermi level fixed relative to the bulk bands,
a hard-wall wire of radius R and mass m raises the electron barrier by
E1 = j^2/(2 m R^2) in atomic units, j = first zero of the Bessel function J0.
Working units: eV, nm, relative masses. KIN = hbar^2/(2 m_e) in eV nm^2,
COUL = e^2/(4 pi eps0) in eV nm. Material parameters are rough typical values.
"""
import math
import numpy as np
from scipy import constants as const, special as sp
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
KIN = hartree * bohr**2 / 2
COUL = hartree * bohr

radius, mass = 3.0, 0.2
temperature, bulk_barrier = 300.0, 0.9
kT = const.k * temperature / const.e
wall_height, wall_mass = 2.0, 0.3
gap = 3.4
eps_wire, eps_oxide, oxide_thickness = 9.0, 9.0, 3.0
field_low, field_high, field_break = 0.5, 2.0, 3.0   # MV/cm
si_light, si_heavy = 0.19, 0.92


def j0_series(x):
    return sum((-1)**k * (x / 2)**(2 * k) / math.factorial(k)**2
               for k in range(25))


zero = brentq(j0_series, 2.40, 2.41, xtol=1e-13)


def confinement(m, r):
    return KIN * zero**2 / (m * r**2)


shift = confinement(mass, radius)


def radial_grid_level(m_in, m_out, step, r_wall, r_end, n_in=600):
    """Lowest n=0 level from a finite-volume radial grid, psi(r_end)=0."""
    h = r_wall / n_in
    n = int(round(r_end / h))
    r = (np.arange(n) + 0.5) * h
    m = np.where(r < r_wall, m_in, m_out)
    potential = np.where(r < r_wall, 0.0, step)
    face = np.arange(1, n) * h
    g = face / (0.5 * (m[1:] + m[:-1]) * h)
    total = np.zeros(n)
    total[:-1] += g
    total[1:] += g
    total[-1] += n * h / (m[-1] * h / 2)
    diagonal = KIN * total / (r * h) + potential
    off = -KIN * g / (h * np.sqrt(r[1:] * r[:-1]))
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


def disc_variational(mx, my, r_wall, degree=5):
    """Lowest level in a disc with masses mx, my; Cartesian polynomials."""
    nodes, weights = np.polynomial.legendre.leggauss(24)
    s, ws = (nodes + 1) / 2, weights / 2
    angle = np.arange(64) * 2 * np.pi / 64
    x = np.outer(s, np.cos(angle)).ravel()
    y = np.outer(s, np.sin(angle)).ravel()
    w = np.outer(ws * s, np.full(64, 2 * np.pi / 64)).ravel()
    edge = 1 - x**2 - y**2
    f, fx, fy = [], [], []
    for i in range(degree + 1):
        for j in range(degree + 1 - i):
            a, b = 2 * i, 2 * j
            p = x**a * y**b
            f.append(edge * p)
            fx.append(-2 * x * p + edge * a * x**max(a - 1, 0) * y**b)
            fy.append(-2 * y * p + edge * b * x**a * y**max(b - 1, 0))
    f, fx, fy = map(np.array, (f, fx, fy))
    overlap = (f * w) @ f.T
    energy = KIN / r_wall**2 * ((fx * w) @ fx.T / mx + (fy * w) @ fy.T / my)
    return eigh(energy, overlap, eigvals_only=True)[0]


# Confinement energy by two roads that use no Bessel function
grid_shift = radial_grid_level(mass, mass, 0.0, radius, radius)
variational_shift = disc_variational(mass, mass, radius)
assert abs(grid_shift - shift) < 1e-5
assert abs(variational_shift - shift) < 1e-6
assert round(shift, 2) == 0.12
slab = KIN * np.pi**2 / (mass * (2 * radius)**2)
square_outside = 2 * slab
square_inside = 2 * KIN * np.pi**2 / (mass * 2 * radius**2)
assert square_outside < grid_shift < square_inside

# Subbands: angular number n, twofold when n > 0
zeros, weights_n = [], []
for n in range(61):
    found = sp.jn_zeros(n, 20)
    zeros.extend(found)
    weights_n.extend([1 if n == 0 else 2] * len(found))
zeros, weights_n = np.array(zeros), np.array(weights_n)
levels = KIN * zeros**2 / (mass * radius**2)
second = np.sort(levels)[1]
assert abs(levels.min() - shift) < 1e-9

# Mode count of a bulk contact: leading (area) term of the subband sum.
# At finite size a smooth wall adds a perimeter term and a curvature term,
# the latter being (integral of curvature along the wall)/(12 pi).
t = 0.01
subband_sum = np.sum(weights_n * np.exp(-t * zeros**2))
area, perimeter, total_curvature = np.pi, 2 * np.pi, 2 * np.pi
expansion = (area / (4 * np.pi * t) - perimeter / (8 * math.sqrt(np.pi * t))
             + total_curvature / (12 * np.pi))
assert abs(subband_sum - expansion) < 0.02
bulk_modes = mass * radius**2 * kT / (4 * KIN)
wire_modes = np.sum(weights_n * np.exp(-levels / kT))
upper_share = 1 - math.exp(-shift / kT) / wire_modes
current_ratio = wire_modes / bulk_modes


def wire_current(temp):
    """Energy integral of (open modes) times (metal Fermi function)."""
    thermal = const.k * temp / const.e
    energy = np.linspace(0, 2.5, 25001)
    order = np.argsort(levels)
    cumulative = np.concatenate([[0], np.cumsum(weights_n[order])])
    open_modes = cumulative[np.searchsorted(levels[order],
                                            energy - bulk_barrier)]
    return trapezoid(open_modes * sp.expit(-energy / thermal), energy)


t1, t2 = temperature - 10, temperature + 10
activation = -(math.log(wire_current(t2) / t2) - math.log(wire_current(t1) / t1)
               ) / (const.e / const.k * (1 / t2 - 1 / t1))
assert abs(activation - (bulk_barrier + shift)) < 1e-3


# Finite oxide wall, with continuous psi and psi'/mass
def wall_match(energy):
    k = math.sqrt(mass * energy / KIN)
    q = math.sqrt(wall_mass * (wall_height - energy) / KIN)
    return (k * sp.j1(k * radius) * sp.k0(q * radius) * wall_mass
            - q * sp.k1(q * radius) * sp.j0(k * radius) * mass)


finite_shift = brentq(wall_match, 1e-5, shift)
finite_grid = radial_grid_level(mass, wall_mass, wall_height, radius, 2 * radius)
assert abs(finite_shift - finite_grid) < 2e-4

# Nonparabolic band: E(1 + alpha E) equals the parabolic energy
alpha = (1 - mass)**2 / gap
nonparabolic = (math.sqrt(1 + 4 * alpha * shift) - 1) / (2 * alpha)
nonparabolic_root = brentq(lambda e: e * (1 + alpha * e) - grid_shift, 0, 1)
assert abs(nonparabolic - nonparabolic_root) < 1e-5


# Dielectric self-energy of an electron on the wire axis
def image_coefficient(x, e_out, gate_ratio=None):
    """Induced potential on axis at wave number x/R; gate at gate_ratio*R."""
    c = 0.0 if gate_ratio is None else sp.k0(x*gate_ratio) / sp.i0(x*gate_ratio)
    slope = (sp.k1(x) + c * sp.i1(x)) / (sp.k0(x) - c * sp.i0(x))
    return ((eps_wire * sp.k1(x) - e_out * sp.k0(x) * slope)
            / (eps_wire * sp.i1(x) + e_out * sp.i0(x) * slope))


def image_by_grid(x, e_out, end, n=200):
    """Same quantity from a radial Poisson solution, grounded at end*R."""
    h, size = 1 / n, int(round(end * n))
    i = np.arange(size)
    eps = np.where(i < n, eps_wire, e_out)
    g = (i + 0.5) * eps
    cell = i * h * h * eps
    cell[0] = eps_wire * h * h / 8
    cell[n] = h * (eps_wire + e_out) / 2
    bands = np.zeros((3, size))
    bands[0, 1:] = g[:-1]
    bands[1] = -g - x**2 * cell
    bands[1, 1:] -= g[:-1]
    bands[2, :-1] = g[:-1]
    rhs = np.zeros(size)
    rhs[n] = (e_out - eps_wire) * x * sp.k1(x)
    rhs[-1] += g[-1] * sp.k0(x * end)
    return solve_banded((1, 1), bands, rhs)[0]


gate_ratio = 1 + oxide_thickness / radius
for x in (0.7, 1.5):
    a, b = image_coefficient(x, 1.0), image_by_grid(x, 1.0, 15)
    assert abs(a - b) < 5e-3 * abs(a)
    for e_out in (4.0, eps_oxide):
        a = image_coefficient(x, e_out, gate_ratio)
        b = image_by_grid(x, e_out, gate_ratio)
        assert abs(a - b) < 5e-3 * max(abs(a), 0.1)


def self_energy(e_out, ratio=None):
    total = sum(quad(image_coefficient, lo, hi, args=(e_out, ratio),
                     limit=200)[0] for lo, hi in ((1e-10, 1), (1, 30)))
    return COUL * total / (np.pi * eps_wire * radius)


self_free = self_energy(1.0)
self_gated = self_energy(eps_oxide, gate_ratio)

# Image-force lowering at the metal contact (1 MV/cm = 0.1 V/nm)
slope_low = 0.1 * field_low
image_lowering = math.sqrt(COUL * slope_low / eps_wire)
top = minimize_scalar(lambda z: COUL / (4 * eps_wire * z) + slope_low * z,
                      bounds=(0.05, 20), method="bounded")
assert abs(top.fun - image_lowering) < 1e-6


# Tunnelling through a linear barrier, semiclassical
def tunnel_factor(field):
    return 4 / (3 * 0.1 * field) * math.sqrt(mass / KIN)


action = quad(lambda z: 2 * math.sqrt(mass * max(bulk_barrier - slope_low*z, 0)
                                      / KIN), 0, bulk_barrier / slope_low)[0]
assert abs(action - tunnel_factor(field_low) * bulk_barrier**1.5) < 1e-4


def apparent_barrier(height, field):
    """Barrier that would give the same current by thermal emission alone."""
    energy = np.linspace(-1.5, height + 1, 40001)
    depth = np.maximum(height - energy, 0)
    flow = sp.expit(-energy / kT) * np.exp(-tunnel_factor(field) * depth**1.5)
    return -kT * math.log(trapezoid(flow, energy) / kT)


app = {f: (apparent_barrier(bulk_barrier, f),
           apparent_barrier(bulk_barrier + shift, f))
       for f in (field_low, field_high)}
rise_low = app[field_low][1] - app[field_low][0]
rise_high = app[field_high][1] - app[field_high][0]
assert abs(rise_low - shift) < 1e-3
assert rise_high < 0.9 * shift

# Silicon wire along [100]: two kinds of valley
si_lower = disc_variational(si_light, si_heavy, radius)
si_upper = confinement(si_light, radius)
inverse_sum = 1 / si_light + 1 / si_heavy
assert abs(si_lower - disc_variational(si_light, si_heavy, radius, 4)) < 1e-4
assert KIN*np.pi**2/(4*radius**2)*inverse_sum < si_lower
assert si_lower < KIN*zero**2/(2*radius**2)*inverse_sum
assert si_lower < si_upper


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("wire radius", radius, "nm", 1)
show("wire radius converted", radius * 10, "angstrom", 0)
show("effective mass / electron mass", mass, "", 2)
show("hbar^2/(2 m_e)", KIN, "eV nm^2", 6)
show("J0 series at 2.40", j0_series(2.40), "", 6)
show("J0 series at 2.41", j0_series(2.41), "", 6)
show("first zero j", zero, "", 5)
show("j squared", zero**2, "", 4)
show("BARRIER INCREASE E1", shift, "eV")
show("E1 converted", shift * 1000, "meV", 1)
show("E1 from radial grid", grid_shift, "eV", 5)
show("E1 from Cartesian variation", variational_shift, "eV", 5)
show("one-dimensional well of width 2R", slab, "eV")
show("square enclosing the circle", square_outside, "eV")
show("square inside the circle", square_inside, "eV")
show("bulk barrier (rough, GaN)", bulk_barrier, "eV", 2)
show("wire barrier", bulk_barrier + shift, "eV", 3)
show("temperature", temperature, "K", 0)
show("kT", kT, "eV", 5)
show("activation energy from current", activation, "eV")
show("second subband above bulk edge", second, "eV")
show("upper-subband share of current", upper_share, "", 5)
show("exp(-E1/kT)", math.exp(-shift / kT), "", 5)
show("bulk thermal mode count N", bulk_modes, "", 4)
show("wire/bulk thermal current, equal area", current_ratio, "", 4)
show("E1 for radius 2.7 nm", confinement(mass, 2.7), "eV")
show("E1 for radius 3.3 nm", confinement(mass, 3.3), "eV")
show("oxide wall height (rough)", wall_height, "eV", 1)
show("oxide mass / electron mass (rough)", wall_mass, "", 1)
show("E1 with finite oxide wall", finite_shift, "eV")
show("band gap (rough)", gap, "eV", 1)
show("nonparabolicity alpha", alpha, "1/eV", 3)
show("E1 with nonparabolic band", nonparabolic, "eV")
show("relative permittivity of wire (rough)", eps_wire, "", 0)
show("relative permittivity of oxide (rough)", eps_oxide, "", 0)
show("oxide thickness under gate", oxide_thickness, "nm", 1)
show("axis self-energy, free-standing wire", self_free, "eV")
show("axis self-energy, oxide and metal gate", self_gated, "eV")
show("moderate contact field", field_low, "MV/cm", 1)
show("high contact field", field_high, "MV/cm", 1)
show("breakdown field (rough)", field_break, "MV/cm", 0)
show("image-force lowering, moderate field", image_lowering, "eV", 3)
show("apparent bulk barrier, moderate field", app[field_low][0], "eV", 3)
show("apparent wire barrier, moderate field", app[field_low][1], "eV", 3)
show("apparent increase, moderate field", rise_low, "eV")
show("apparent bulk barrier, high field", app[field_high][0], "eV", 3)
show("apparent wire barrier, high field", app[field_high][1], "eV", 3)
show("apparent increase, high field", rise_high, "eV")
show("silicon light mass (rough)", si_light, "", 2)
show("silicon heavy mass (rough)", si_heavy, "", 2)
show("silicon [100] wire, lowest valleys", si_lower, "eV")
show("silicon [100] wire, upper valleys", si_upper, "eV")
print("all good")
```

Printed output:

```
wire radius: 3.0 nm
wire radius converted: 30 angstrom
effective mass / electron mass: 0.20
hbar^2/(2 m_e): 0.038100 eV nm^2
J0 series at 2.40: 0.002508
J0 series at 2.41: -0.002683
first zero j: 2.40483
j squared: 5.7832
BARRIER INCREASE E1: 0.1224 eV
E1 converted: 122.4 meV
E1 from radial grid: 0.12241 eV
E1 from Cartesian variation: 0.12241 eV
one-dimensional well of width 2R: 0.0522 eV
square enclosing the circle: 0.1045 eV
square inside the circle: 0.2089 eV
bulk barrier (rough, GaN): 0.90 eV
wire barrier: 1.022 eV
temperature: 300 K
kT: 0.02585 eV
activation energy from current: 1.0227 eV
second subband above bulk edge: 0.3108 eV
upper-subband share of current: 0.00137
exp(-E1/kT): 0.00878
bulk thermal mode count N: 0.3053
wire/bulk thermal current, equal area: 0.0288
E1 for radius 2.7 nm: 0.1511 eV
E1 for radius 3.3 nm: 0.1012 eV
oxide wall height (rough): 2.0 eV
oxide mass / electron mass (rough): 0.3
E1 with finite oxide wall: 0.0961 eV
band gap (rough): 3.4 eV
nonparabolicity alpha: 0.188 1/eV
E1 with nonparabolic band: 0.1197 eV
relative permittivity of wire (rough): 9
relative permittivity of oxide (rough): 9
oxide thickness under gate: 3.0 nm
axis self-energy, free-standing wire: 0.1162 eV
axis self-energy, oxide and metal gate: -0.0116 eV
moderate contact field: 0.5 MV/cm
high contact field: 2.0 MV/cm
breakdown field (rough): 3 MV/cm
image-force lowering, moderate field: 0.089 eV
apparent bulk barrier, moderate field: 0.783 eV
apparent wire barrier, moderate field: 0.906 eV
apparent increase, moderate field: 0.1224 eV
apparent bulk barrier, high field: 0.308 eV
apparent wire barrier, high field: 0.378 eV
apparent increase, high field: 0.0703 eV
silicon light mass (rough): 0.19
silicon heavy mass (rough): 0.92
silicon [100] wire, lowest valleys: 0.0764 eV
silicon [100] wire, upper valleys: 0.1289 eV
all good
```
